# Stress-free plane of a wafer under a thin stressed film: a numerical check

```python
"""Stress-free plane of a wafer under a thin stressed film.

Result under test: the film-induced in-plane stress in a free, wide wafer
of thickness h is -(F/h)(1 + 6 z/h), so it vanishes 2h/3 below the film.
F: film force per length; z: height above wafer midplane (film on top).
M: biaxial modulus E/(1-nu); eta: film/wafer thickness; m: M_film/M_wafer.
For a film of finite thickness the depth divided by h is
1/2 + (1 + m eta^3)/(6 (1 + eta)). Tension is positive.
"""
import numpy as np
import sympy as sp
from scipy.constants import g
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def depth_formula(eta, m):
    return 0.5 + (1 + m * eta**3) / (6 * (1 + eta))


# Symbolic force and moment balance, wafer thickness and modulus set to 1.
z, e0, k = sp.symbols("z e0 k", real=True)
eta_s, m_s, misfit = sp.symbols("eta m misfit", positive=True)
half = sp.Rational(1, 2)
wafer_stress = e0 + k * z
film_stress_s = m_s * (e0 + k * z + misfit)


def section_integral(weight):
    return (sp.integrate(sp.expand(weight * wafer_stress), (z, -half, half))
            + sp.integrate(sp.expand(weight * film_stress_s),
                           (z, half, half + eta_s)))


balance = sp.solve([section_integral(sp.Integer(1)), section_integral(z)],
                   [e0, k], dict=True)[0]
depth_s = sp.simplify(half + balance[e0] / balance[k])
assert sp.simplify(depth_s - (half + (1 + m_s * eta_s**3)
                              / (6 * (1 + eta_s)))) == 0
assert sp.limit(depth_s, eta_s, 0) == sp.Rational(2, 3)
assert sp.simplify(sp.diff(depth_s, eta_s).subs(eta_s, 0)
                   + sp.Rational(1, 6)) == 0
film_force_s = sp.integrate(sp.expand(film_stress_s),
                            (z, half, half + eta_s)).subs(balance)
force_ratio = sp.cancel(sp.together(film_force_s / (m_s * eta_s * misfit)))
assert sp.simplify(force_ratio.subs(eta_s, 0) - 1) == 0
assert sp.simplify(sp.diff(force_ratio, eta_s).subs(eta_s, 0) + 4 * m_s) == 0


# Axisymmetric elasticity with nine-node elements; no linear-strain assumption.
def shape(x):
    return (np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]),
            np.array([x - 0.5, -2 * x, x + 0.5]))


def stiffness(young, poisson):
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    mu = young / (2 * (1 + poisson))
    c = np.zeros((4, 4))
    c[:3, :3] = lam
    c[range(3), range(3)] += 2 * mu
    c[3, 3] = mu
    return c


def disk_test(eta, radius):
    """Disk of thickness 1 with a shrinking film on top; radius at least 5."""
    r_edge = radius - 5 * np.linspace(1, 0, 31)**2   # fine towards the rim
    if radius > 5:
        inner = np.linspace(0, radius - 5, 16)[:-1]
        r_edge = np.concatenate([inner, r_edge])
    z_edge = np.array([0, .15, .3, .45, .6, .7, .8, .88, .94, 1, 1 + eta])
    nr, nz = len(r_edge) - 1, len(z_edge) - 1
    nodes_z = 2 * nz + 1
    c_wafer, c_film = stiffness(1.0, 0.3), stiffness(2.0, 0.2)
    m_wafer, m_film = 1.0 / 0.7, 2.0 / 0.8
    free_strain = np.array([-1.0, -1.0, -1.0, 0.0])

    def element_dofs(i, j):
        nodes = [(2 * i + a) * nodes_z + 2 * j + b
                 for a in range(3) for b in range(3)]
        return np.array([[2 * n, 2 * n + 1] for n in nodes]).ravel()

    def strain_matrix(i, j, x, y):
        hr = (r_edge[i + 1] - r_edge[i]) / 2
        hz = (z_edge[j + 1] - z_edge[j]) / 2
        r = (r_edge[i + 1] + r_edge[i]) / 2 + hr * x
        height = (z_edge[j + 1] + z_edge[j]) / 2 + hz * y
        nx, dx = shape(x)
        ny, dy = shape(y)
        b = np.zeros((4, 18))
        d_r = np.outer(dx, ny).ravel() / hr
        d_z = np.outer(nx, dy).ravel() / hz
        b[0, 0::2] = d_r
        b[1, 1::2] = d_z
        b[2, 0::2] = np.outer(nx, ny).ravel() / r
        b[3, 0::2] = d_z
        b[3, 1::2] = d_r
        return b, r, height, hr * hz

    points, weights = np.polynomial.legendre.leggauss(3)
    size = 2 * (2 * nr + 1) * nodes_z
    rows, cols, values, load = [], [], [], np.zeros(size)
    for i in range(nr):
        for j in range(nz):
            in_film = j == nz - 1
            c = c_film if in_film else c_wafer
            ke, fe = np.zeros((18, 18)), np.zeros(18)
            for x, wx in zip(points, weights):
                for y, wy in zip(points, weights):
                    b, r, _, area = strain_matrix(i, j, x, y)
                    w = wx * wy * area * r
                    ke += w * b.T @ c @ b
                    if in_film:
                        fe += w * b.T @ c @ free_strain
            dofs = element_dofs(i, j)
            rows.append(np.repeat(dofs, 18))
            cols.append(np.tile(dofs, 18))
            values.append(ke.ravel())
            load[dofs] += fe
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsr()
    fixed = np.append(2 * np.arange(nodes_z), 1)
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[free] = spsolve(matrix[free][:, free].tocsc(), load[free])

    gauss = 1 / np.sqrt(3)

    def radial_stress(i, j, y):
        b, _, height, _ = strain_matrix(i, j, 0.0, y)
        strain = b @ u[element_dofs(i, j)]
        if j == nz - 1:
            return height, (c_film @ (strain - free_strain))[0]
        return height, (c_wafer @ strain)[0]

    def profile(i):
        return np.array([radial_stress(i, j, y) for j in range(nz - 1)
                         for y in (-gauss, gauss)]).T

    force = sum(radial_stress(0, nz - 1, y)[1]
                for y in (-gauss, gauss)) * eta / 2
    m = m_film / m_wafer
    bend = 6 * (1 + eta) / (1 + m * eta**3)

    def deviation(distance):
        centres = (r_edge[1:] + r_edge[:-1]) / 2
        i = np.argmin(abs(centres - (radius - distance)))
        height, stress = profile(i)
        return np.max(abs(stress / force + 1 + bend * (height - 0.5)))

    height, stress = profile(0)
    edge = np.argmin(abs(r_edge - 0.4 * radius))
    rise = u[2 * (2 * edge * nodes_z) + 1] - u[1]
    curvature = 2 * rise / r_edge[edge]**2
    return {"depth": 1 - np.interp(0.0, -stress, height),
            "formula": depth_formula(eta, m),
            "curvature": curvature / (bend * force / m_wafer),
            "centre": deviation(radius),
            "two": deviation(2.0),
            "quarter": deviation(0.25)}


ratios, small_radius, large_radius = (0.05, 0.01), 5.0, 80.0
small = {eta: disk_test(eta, small_radius) for eta in ratios}
large = {eta: disk_test(eta, large_radius) for eta in ratios}
for res in large.values():
    assert abs(res["depth"] - res["formula"]) < 5e-4
    assert abs(res["curvature"] - 1) < 2e-3
    assert res["centre"] < 5e-3    # centre follows the linear profile
    assert res["two"] < 0.05       # so do points two thicknesses from the rim
    assert res["quarter"] > 0.3    # points close to the rim do not
# The error of the wide-wafer curvature must fade as the disk gets wider.
error_small = max(abs(res["curvature"] - 1) for res in small.values())
error_large = max(abs(res["curvature"] - 1) for res in large.values())
assert error_large < error_small / 2


# Weight of a rim-supported plate: Ritz energy minimum, R = D = q = 1.
def ritz_plate(nu):
    x, w = np.polynomial.legendre.leggauss(12)
    r, w = (x + 1) / 2, w / 2
    powers = np.array([2, 4, 6])
    second = np.array([n * (n - 1) * r**(n - 2) for n in powers])
    slope_r = np.array([n * r**(n - 2) for n in powers])
    basis = np.array([r**n - 1 for n in powers])
    total = second + slope_r
    energy = ((total * w * r) @ total.T - (1 - nu)
              * ((second * w * r) @ slope_r.T + (slope_r * w * r) @ second.T))
    coeff = np.linalg.solve(energy, basis @ (w * r))
    return -(1 + nu) * 2 * coeff[0], -coeff.sum()


# Membrane stress of a plate held in the shape curvature*r^2/2.
def membrane_test(nu):
    n = 400
    dr = 1 / n
    r = (np.arange(n) + 0.5) * dr
    a_r, a_t = np.zeros((n, n + 1)), np.zeros((n, n + 1))
    i = np.arange(n)
    a_r[i, i], a_r[i, i + 1] = -1 / dr, 1 / dr
    a_t[i, i] = a_t[i, i + 1] = 1 / (2 * r)
    a_r, a_t = a_r[:, 1:], a_t[:, 1:]
    w = (r * dr)[:, None]
    stretch = r**2 / 2
    kmat = (a_r.T @ (w * a_r) + a_t.T @ (w * a_t)
            + nu * (a_r.T @ (w * a_t) + a_t.T @ (w * a_r)))
    rhs = -(a_r + nu * a_t).T @ (w[:, 0] * stretch)
    u = np.linalg.solve(kmat, rhs)
    er, et = a_r @ u + stretch, a_t @ u
    sr, st = (er + nu * et) / (1 - nu**2), (et + nu * er) / (1 - nu**2)
    keep = r > 0.1
    return max(np.max(abs(16 * sr - (1 - r**2))[keep]),
               np.max(abs(16 * st - (1 - 3 * r**2))[keep]))


poisson_values = {"<100>": 0.28, "<110>": 0.064}
for nu in poisson_values.values():
    moment, sag_unit = ritz_plate(nu)
    assert abs(moment - (3 + nu) / 16) < 1e-10
    assert abs(sag_unit - (5 + nu) / (64 * (1 + nu))) < 1e-10
    assert membrane_test(nu) < 5e-3   # error of the finite radial grid

# Worked example: rough values, titanium film on a (100) silicon wafer.
film_stress, film_thickness, film_modulus = 200e6, 500e-9, 170e9
h, wafer_radius, wafer_modulus, density = 525e-6, 0.050, 180e9, 2330.0
F = film_stress * film_thickness
eta, m = film_thickness / h, film_modulus / wafer_modulus
curvature = 6 * F / (wafer_modulus * h**2)
bow = curvature * wafer_radius**2 / 2


def stress_at(depth):
    return -(F / h) * (1 + 6 * (h / 2 - depth) / h)


zero_depth = 2 * h / 3
assert abs(stress_at(zero_depth)) < 1e-9 * F / h

print(f"Finite-element disks, radii {small_radius:.0f} h "
      f"and {large_radius:.0f} h")
for ratio in ratios:
    res = large[ratio]
    print(f" film/wafer thickness = {ratio:.2f}, radius {large_radius:.0f} h")
    print(f"  zero-stress depth, computed = {res['depth']:.5f} h")
    print(f"  zero-stress depth, formula  = {res['formula']:.5f} h")
    print(f"  curvature, computed/formula = {res['curvature']:.5f}")
    print(f"  same ratio, radius {small_radius:.0f} h = "
          f"{small[ratio]['curvature']:.5f}")
    print(f"  sampled profile error about 2 h from rim    = {res['two']:.4f} F/h")
    print(f"  sampled profile error about 0.25 h from rim = {res['quarter']:.2f} F/h")
print("Example inputs (rough)")
print(f" film stress = {film_stress/1e6:.0f} MPa")
print(f" film thickness = {film_thickness*1e9:.0f} nm")
print(f" film biaxial modulus = {film_modulus/1e9:.0f} GPa")
print(f" wafer thickness = {h*1e6:.0f} um")
print(f" wafer diameter = {2*wafer_radius*1e3:.0f} mm")
print(f" wafer biaxial modulus = {wafer_modulus/1e9:.0f} GPa")
print(f" wafer density = {density/1000:.2f} g/cm3")
print("Example results")
print(f" film force per length = {F:.1f} N/m")
print(f" F/h = {F/h/1e6:.4f} MPa")
print(f" wafer stress at interface = {stress_at(0)/1e6:.4f} MPa")
print(f" wafer stress at midplane = {stress_at(h/2)/1e6:.4f} MPa")
print(f" wafer stress at back = {stress_at(h)/1e6:.4f} MPa")
print(f" zero-stress depth = {zero_depth*1e6:.1f} um")
print(f" curvature = {curvature:.5f} 1/m")
print(f" radius of curvature = {1/curvature:.1f} m")
print(f" centre-to-rim bow = {bow*1e6:.2f} um")
print("Neglected effects")
print(f" wafer radius/thickness = {wafer_radius/h:.1f}")
print(f" thickness ratio eta = {eta:.3e}")
print(f" depth shift, film thickness = "
      f"{(depth_formula(eta, m)-2/3)*h*1e6:.3f} um")
print(f" film force relaxation 4 m eta = {400*m*eta:.2f} %")
weight = density * g * h
print(f" wafer weight per area = {weight:.2f} Pa")
for direction, nu in poisson_values.items():
    young = wafer_modulus * (1 - nu)
    rigidity = young * h**3 / (12 * (1 - nu**2))
    s = 3 * (3 + nu) * weight * wafer_radius**2 / (8 * h**2)
    sag = (5 + nu) * weight * wafer_radius**4 / (64 * (1 + nu) * rigidity)
    up = h / 2 + h / (6 + 2 * s * h / F)
    down = h / 2 + h / (6 - 2 * s * h / F)
    for sign, depth in ((1, up), (-1, down)):
        assert 0 < depth < h
        residual = stress_at(depth) - sign * s * 2 * (h / 2 - depth) / h
        assert abs(residual) < 1e-9 * F / h
    membrane = young * curvature**2 * wafer_radius**2 / 16
    print(f" {direction}: Poisson ratio {nu:.3f}, E = {young/1e9:.1f} GPa")
    print(f"  weight stress at surface = {s/1e6:.4f} MPa")
    print(f"  sag under weight = {sag*1e6:.2f} um")
    print(f"  depth with weight, film up = {up*1e6:.1f} um")
    print(f"  depth with weight, film down = {down*1e6:.1f} um")
    print(f"  bowl membrane stress, centre = {membrane/1e6:.5f} MPa")
    print(f"  depth shift by it = {-membrane*h*h/(6*F)*1e6:.2f} um")
print("OK")
```

Output:

```
Finite-element disks, radii 5 h and 80 h
 film/wafer thickness = 0.05, radius 80 h
  zero-stress depth, computed = 0.65876 h
  zero-stress depth, formula  = 0.65876 h
  curvature, computed/formula = 1.00026
  same ratio, radius 5 h = 1.00417
  sampled profile error about 2 h from rim    = 0.0045 F/h
  sampled profile error about 0.25 h from rim = 2.38 F/h
 film/wafer thickness = 0.01, radius 80 h
  zero-stress depth, computed = 0.66502 h
  zero-stress depth, formula  = 0.66502 h
  curvature, computed/formula = 1.00011
  same ratio, radius 5 h = 1.00173
  sampled profile error about 2 h from rim    = 0.0027 F/h
  sampled profile error about 0.25 h from rim = 4.39 F/h
Example inputs (rough)
 film stress = 200 MPa
 film thickness = 500 nm
 film biaxial modulus = 170 GPa
 wafer thickness = 525 um
 wafer diameter = 100 mm
 wafer biaxial modulus = 180 GPa
 wafer density = 2.33 g/cm3
Example results
 film force per length = 100.0 N/m
 F/h = 0.1905 MPa
 wafer stress at interface = -0.7619 MPa
 wafer stress at midplane = -0.1905 MPa
 wafer stress at back = 0.3810 MPa
 zero-stress depth = 350.0 um
 curvature = 0.01209 1/m
 radius of curvature = 82.7 m
 centre-to-rim bow = 15.12 um
Neglected effects
 wafer radius/thickness = 95.2
 thickness ratio eta = 9.524e-04
 depth shift, film thickness = -0.083 um
 film force relaxation 4 m eta = 0.36 %
 wafer weight per area = 12.00 Pa
 <100>: Poisson ratio 0.280, E = 129.6 GPa
  weight stress at surface = 0.1338 MPa
  sag under weight = 2.85 um
  depth with weight, film up = 333.4 um
  depth with weight, film down = 376.8 um
  bowl membrane stress, centre = 0.00296 MPa
  depth shift by it = -1.36 um
 <110>: Poisson ratio 0.064, E = 168.5 GPa
  weight stress at surface = 0.1250 MPa
  sag under weight = 2.73 um
  depth with weight, film up = 334.3 um
  depth with weight, film down = 374.5 um
  bowl membrane stress, centre = 0.00385 MPa
  depth shift by it = -1.77 um
OK
```
